# Why the Transmission Phase Jumps While the Friedel Phase Stays Continuous: verification in Python

```python
"""
Result under test: for a two-lead, one-channel-per-lead scatterer with t' = t,
    t = -i * tau * exp(i*theta),  tau real,  det S = exp(2i*theta).
An odd zero of tau makes arg t jump by pi; an even zero does not; theta is smooth.
Symbols: E energy (meV); H dot Hamiltonian (meV); W[a, j] amplitude between lead a
(0 = left, 1 = right) and dot level j (sqrt(meV)), partial width = 2*|W|^2;
S[a, b] outgoing amplitude in lead a for a unit incoming wave in lead b;
t = S[1, 0], t' = S[0, 1]; gamma_j = W[1, j] * conj(W[0, j]).
S is found by wave matching on lattice leads whose band is very wide.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HOP = 1.0e5  # lead hopping in meV, so large that the lead band is flat here


def scatter(energies, H, W):
    """Solve the lattice Schroedinger equation; return S and dot amplitudes."""
    E = np.atleast_1d(np.asarray(energies, dtype=float))
    n_dot = len(H)
    k = np.arccos(-E / (2 * HOP))
    V = W * np.sqrt(HOP)
    M = np.zeros((len(E), 2 + n_dot, 2 + n_dot), dtype=complex)
    rhs = np.zeros((len(E), 2 + n_dot, 2), dtype=complex)
    for a in range(2):
        M[:, a, a] = E + HOP * np.exp(1j * k)
        rhs[:, a, a] = -(E + HOP * np.exp(-1j * k))
    M[:, :2, 2:] = -V
    M[:, 2:, :2] = -V.conj().T
    M[:, 2:, 2:] = E[:, None, None] * np.eye(n_dot) - H
    rhs[:, 2:, :] = V.conj().T
    sol = np.linalg.solve(M, rhs)
    return sol[:, :2, :], sol[:, 2:, :]


def trans(E, H, W):
    return scatter(E, H, W)[0][:, 1, 0]


def friedel(E, H, W):
    """Continuous Friedel phase from the complex poles, zero at E = -infinity."""
    z = np.linalg.eigvals(H - 1j * W.conj().T @ W)
    E = np.atleast_1d(np.asarray(E, dtype=float))
    return np.sum(np.pi / 2 + np.arctan((E[:, None] - z.real) / (-z.imag)), axis=1)


def phase_step(E0, eta, H, W):
    """Change of arg t from E0 - eta to E0 + eta, in (-pi, pi]."""
    low, high = trans([E0 - eta, E0 + eta], H, W)
    return np.angle(high / low)


def two_level_zero(levels, gam):
    return (gam[0] * levels[1] + gam[1] * levels[0]) / (gam[0] + gam[1])


# ---------- general identity on random scatterers ----------
rng = np.random.default_rng(3)
grid = np.linspace(-1, 1, 401)
A = rng.normal(size=(5, 5))
B = rng.normal(size=(5, 5))
W5 = 0.3 * rng.normal(size=(2, 5))
H_real = 0.3 * (A + A.T)
H_complex = H_real + 0.3j * (B - B.T)
violation = []
for H5 in (H_real, H_complex):
    S5 = scatter(grid, H5, W5)[0]
    t5, tp5, det5 = S5[:, 1, 0], S5[:, 0, 1], np.linalg.det(S5)
    assert np.max(abs(S5.conj().transpose(0, 2, 1) @ S5 - np.eye(2))) < 1e-8
    assert np.max(abs(tp5 + det5 * t5.conj())) < 1e-8
    violation.append(np.max(abs(t5**2 + det5 * abs(t5)**2)))
assert violation[0] < 1e-8      # time reversal: t lies on the turning line
assert violation[1] > 1e-2      # without it, t leaves the line

# ---------- worked example: two-level dot ----------
levels = np.array([-0.25, 0.25])
widths = np.array([[0.06, 0.03], [0.04, 0.05]])
H = np.diag(levels)
W = np.sqrt(widths / 2)
gam = W[1] * W[0]
Ez = two_level_zero(levels, gam)
found = minimize_scalar(lambda x: abs(trans(x, H, W)[0]), bounds=(-0.2, 0.2),
                        method="bounded", options={"xatol": 1e-10})
assert abs(found.x - Ez) < 1e-6 and found.fun < 1e-5

# closed form of t and of det S against wave matching
S_grid = scatter(grid, H, W)[0]
theta = friedel(grid, H, W)
heff = H - 1j * W.T @ W
numer = gam[0] * (grid - levels[1]) + gam[1] * (grid - levels[0])
denom = np.array([abs(np.linalg.det(x * np.eye(2) - heff)) for x in grid])
t_formula = -1j * np.exp(1j * theta) * 2 * numer / denom
assert np.max(abs(S_grid[:, 1, 0] - t_formula)) < 1e-4
assert np.max(abs(np.linalg.det(S_grid) - np.exp(2j * theta))) < 1e-4

# jump of arg t, smoothness of the Friedel phase taken from det S
eta = 1e-4
jump = phase_step(Ez, eta, H, W)
dets = np.linalg.det(scatter([Ez - eta, Ez + eta], H, W)[0])
theta_step = np.angle(dets[1] / dets[0]) / 2
assert abs(abs(jump) - np.pi) < 1e-3
assert abs(theta_step) < 1e-3

# slope of theta against the weight of scattering states on the dot
h = 1e-3
dets = np.linalg.det(scatter([Ez - h, Ez + h], H, W)[0])
slope = np.angle(dets[1] / dets[0]) / 2 / (2 * h)
dot_amp = scatter(Ez, H, W)[1][0]
rho_states = np.sum(abs(dot_amp)**2) / (4 * np.pi * HOP)
assert abs(slope / np.pi / rho_states - 1) < 1e-3

# Friedel phase against eigenvalue counting in closed boxes
spacing, half, n_box = 0.2, 60, 233
marks = np.array([-1.0, Ez, 1.0])
index = np.arange(-half, half)
count = np.zeros(3)
n_lead = 2 * half
for i in range(n_box):
    offsets = ((i + 0.5) / n_box, (144 * i / n_box + 0.5 / n_box) % 1.0)
    lead = np.concatenate([spacing * (index + x) for x in offsets])
    box = np.diag(np.concatenate([lead, levels]))
    for a in range(2):
        rows = slice(a * n_lead, (a + 1) * n_lead)
        box[rows, 2 * n_lead:] = W[a] * np.sqrt(spacing / np.pi)
        box[2 * n_lead:, rows] = (W[a] * np.sqrt(spacing / np.pi))[:, None]
    eig = np.linalg.eigvalsh(box)
    count += [np.sum(eig < m) - np.sum(lead < m) for m in marks]
counted = np.diff(count / n_box)
predicted = np.diff(friedel(marks, H, W)) / np.pi
# the tolerance covers the finite number of box offsets and the finite band
assert np.max(abs(counted - predicted)) < 0.03

# with two levels, the relative sign of the couplings decides whether arg t lapses
# between them; the phases are compared at the level energies, not at the maxima of |t|
W_opp = W * np.array([[1, 1], [1, -1]])
Ez_opp = two_level_zero(levels, W_opp[1] * W_opp[0])
assert Ez_opp > levels[1]
assert abs(abs(phase_step(Ez_opp, eta, H, W_opp)) - np.pi) < 1e-3
peak = []
for Wx, sign in ((W, -1), (W_opp, 1)):
    t_peak = trans(levels, H, Wx)
    gain = np.diff(friedel(levels, H, Wx))[0]
    ratio = t_peak[1] / t_peak[0]
    assert abs(ratio / abs(ratio) - sign * np.exp(1j * gain)) < 1e-3
    peak.append((gain / np.pi, np.angle(ratio) / np.pi))

# ---------- a zero of second order: no jump ----------
lev3 = np.array([-0.5, 0.0, 0.5])
E_double = 0.25
gam3 = 0.04 * np.array([1.125, -0.25, 0.125])
W3 = np.array([np.sqrt(abs(gam3)), np.sign(gam3) * np.sqrt(abs(gam3))])
t_near = abs(trans([E_double + 1e-3, E_double + 2e-3], np.diag(lev3), W3))
order = np.log2(t_near[1] / t_near[0])
step_double = phase_step(E_double, 1e-3, np.diag(lev3), W3)
assert abs(order - 2) < 0.05 and abs(step_double) < 0.01
split = []
for factor in (0.99, 1.01):
    g = gam3 * np.array([1, factor, 1])
    poly = sum(g[j] * np.poly(np.delete(lev3, j)) for j in range(3))
    split.append(np.roots(poly))
assert np.max(abs(split[0].imag)) < 1e-12 and np.ptp(split[0].real) > 1e-3
assert np.min(abs(split[1].imag)) > 1e-3

# ---------- effects outside the model, for the same dot ----------
mass_ratio, kappa, temperature, field = 0.067, 12.9, 0.05, 1e-3
gap = levels[1] - levels[0]
gap_joule = gap * 1e-3 * const.e
area = 2 * np.pi * const.hbar**2 / (mass_ratio * const.m_e * gap_joule)
radius = np.sqrt(area / np.pi)

# stray magnetic field: the zero leaves the real axis. The flux phase treats the
# two levels as separate paths around the dot area. In a single dot the field
# couples the levels through their orbital motion, which for an angular-momentum
# matrix element of about hbar gives |Im E_z| of only about 0.2 ueV at 1 mT.
flux_phase = const.e * field * area / const.hbar
W_flux = W * np.array([[1, 1], [1, np.exp(1j * flux_phase)]])
Ez_flux = two_level_zero(levels, W_flux[1] * W_flux[0].conj())
window = 0.05
fine = np.linspace(Ez_flux.real - window, Ez_flux.real + window, 2001)
S_flux = scatter(fine, H, W_flux)[0]
half_det = np.unwrap(np.angle(np.linalg.det(S_flux))) / 2
swing = []
for amp in (S_flux[:, 1, 0], S_flux[:, 0, 1]):
    relative = np.unwrap(np.angle(amp)) - half_det
    swing.append(relative[-1] - relative[0])
swing_formula = np.sign(Ez_flux.imag) * 2 * np.arctan(window / abs(Ez_flux.imag))
assert abs(swing[0] - swing_formula) < 1e-3
assert abs(swing[1] + swing_formula) < 1e-3

# temperature: thermal average of the amplitude t
kT = const.k * temperature / const.e * 1e3
x = np.linspace(-30 * kT, 30 * kT, 4001)
weight = (x[1] - x[0]) / (4 * kT * np.cosh(x / (2 * kT))**2)
turn = 1j * np.exp(-1j * friedel(Ez, H, W)[0])
t_thermal = np.sum(weight * trans(Ez + x, H, W)) * turn
t_pair = trans([Ez - eta, Ez + eta], H, W) * turn
tau_slope = (t_pair[1] - t_pair[0]).real / (2 * eta)
thermal_width = t_thermal.imag / tau_slope
thermal_formula = slope * np.pi**2 / 3 * kT**2
assert abs(thermal_width / thermal_formula - 1) < 0.02

# a third level one spacing higher, with the widths of level 1, either sign
H_three = np.diag([levels[0], levels[1], levels[1] + gap])
third = []
for sign in (1, -1):
    W_three = np.column_stack([W, W[:, 0] * np.array([1, sign])])
    g = W_three[0] * W_three[1]
    root = brentq(lambda y: np.sum(g / (y - np.diag(H_three))),
                  levels[0] + 1e-6, levels[1] - 1e-6, xtol=1e-14)
    assert abs(abs(phase_step(root, eta, H_three, W_three)) - np.pi) < 1e-3
    third.append(root - Ez)

# charging energy of an isolated disc, used as a mean-field shift of level 2
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e3 * 1e9   # meV nm
charging = np.pi * e2 / (2 * kappa * radius * 1e9)
levels_U = levels + np.array([0, charging])
Ez_U = two_level_zero(levels_U, gam)
jump_U = phase_step(Ez_U, eta, np.diag(levels_U), W)
assert abs(abs(jump_U) - np.pi) < 1e-3

# ---------- printed numbers ----------
print(f"levels: {levels[0]:.2f}, {levels[1]:.2f} meV")
print(f"left widths of levels 1, 2: {widths[0, 0]:.2f}, {widths[0, 1]:.2f} meV")
print(f"right widths of levels 1, 2: {widths[1, 0]:.2f}, {widths[1, 1]:.2f} meV")
print(f"gamma_1, gamma_2: {gam[0]:.5f}, {gam[1]:.5f} meV")
print(f"zero E_z, formula: {Ez:.6f} meV")
print(f"zero E_z, wave matching: {found.x:.6f} meV")
print(f"half-window eta around E_z: {eta * 1e3:.2f} ueV")
print(f"size of step of arg t over +-eta: {abs(jump) / np.pi:.5f} pi")
print(f"step of theta over +-eta: {theta_step / np.pi:.5f} pi")
print("E (meV), |t|^2, arg t / pi, theta / pi:")
for E in (levels[0], Ez - 0.01, Ez + 0.01, levels[1]):
    tE = trans(E, H, W)[0]
    print(f"  {E:.4f}, {abs(tE)**2:.5f}, {np.angle(tE) / np.pi:.4f}, "
          f"{friedel(E, H, W)[0] / np.pi:.4f}")
print(f"dtheta/dE at E_z: {slope:.4f} rad/meV")
print(f"density of states at E_z, from theta: {slope / np.pi:.4f} per meV")
print(f"same, from scattering states: {rho_states:.4f} per meV")
print(f"states from -1 meV to E_z: box {counted[0]:.3f}, theta {predicted[0]:.3f}")
print(f"states from E_z to +1 meV: box {counted[1]:.3f}, theta {predicted[1]:.3f}")
print(f"equal signs, level 1 to 2: theta gain {peak[0][0]:.4f} pi, "
      f"arg t change {peak[0][1]:.4f} pi")
print(f"opposite signs, level 1 to 2: theta gain {peak[1][0]:.4f} pi, "
      f"arg t change {peak[1][1]:.4f} pi")
print(f"opposite signs, zero at: {Ez_opp:.4f} meV")
print(f"random dots, largest |t^2 + det S |t|^2|, real H: {violation[0]:.1e}")
print(f"same, complex H: {violation[1]:.3f}")
print(f"double zero: levels {lev3[0]}, {lev3[1]}, {lev3[2]} meV, at {E_double} meV")
print(f"double zero: gammas {gam3[0]:.3f}, {gam3[1]:.3f}, {gam3[2]:.3f} meV")
print(f"double zero: measured order {order:.3f}")
print(f"double zero: step of arg t over +-1 ueV {step_double / np.pi:.5f} pi")
print(f"gamma_2 times 0.99: zeros {min(split[0].real):.4f}, "
      f"{max(split[0].real):.4f} meV")
print(f"gamma_2 times 1.01: zeros {split[1][0].real:.4f} +- "
      f"{abs(split[1][0].imag):.4f} i meV")
print(f"rough GaAs mass ratio {mass_ratio}, dielectric constant {kappa}")
print(f"dot area {area * 1e18:.0f} nm^2, radius {radius * 1e9:.1f} nm")
print(f"stray field {field * 1e3:.1f} mT, flux phase {flux_phase:.4f} rad")
print(f"zero in the field, two-path model: Re {Ez_flux.real:.5f} meV, "
      f"Im {Ez_flux.imag * 1e3:.3f} ueV")
print(f"swing of arg t - theta over +-{window * 1e3:.0f} ueV: "
      f"{swing[0] / np.pi:.4f} pi")
print(f"swing of arg t' - theta over the same window: {swing[1] / np.pi:.4f} pi")
print(f"temperature {temperature * 1e3:.0f} mK, k_B T {kT * 1e3:.3f} ueV")
print(f"thermal half-width of the jump: average {thermal_width * 1e3:.4f} ueV, "
      f"formula {thermal_formula * 1e3:.4f} ueV")
print(f"third level, shift of E_z, sign +: {third[0] * 1e3:.2f} ueV")
print(f"third level, shift of E_z, sign -: {third[1] * 1e3:.2f} ueV")
print(f"charging energy of isolated disc: {charging:.3f} meV")
print(f"zero with level 2 raised by it: {Ez_U:.4f} meV")
print(f"size of step of arg t there: {abs(jump_U) / np.pi:.5f} pi")
print("all assertions hold")
```

Printed output:

```
levels: -0.25, 0.25 meV
left widths of levels 1, 2: 0.06, 0.03 meV
right widths of levels 1, 2: 0.04, 0.05 meV
gamma_1, gamma_2: 0.02449, 0.01936 meV
zero E_z, formula: 0.029241 meV
zero E_z, wave matching: 0.029241 meV
half-window eta around E_z: 0.10 ueV
size of step of arg t over +-eta: 0.99991 pi
step of theta over +-eta: 0.00009 pi
E (meV), |t|^2, arg t / pi, theta / pi:
  -0.2500, 0.95998, -0.9987, 0.5013
  0.0192, 0.00020, -0.5039, 0.9961
  0.0392, 0.00021, 0.5054, 1.0054
  0.2500, 0.93748, 0.9984, 1.4984
dtheta/dE at E_z: 1.4596 rad/meV
density of states at E_z, from theta: 0.4646 per meV
same, from scattering states: 0.4646 per meV
states from -1 meV to E_z: box 0.970, theta 0.969
states from E_z to +1 meV: box 0.970, theta 0.970
equal signs, level 1 to 2: theta gain 0.9971 pi, arg t change -0.0029 pi
opposite signs, level 1 to 2: theta gain 0.9429 pi, arg t change 0.9429 pi
opposite signs, zero at: 2.1374 meV
random dots, largest |t^2 + det S |t|^2|, real H: 9.6e-16
same, complex H: 0.598
double zero: levels -0.5, 0.0, 0.5 meV, at 0.25 meV
double zero: gammas 0.045, -0.010, 0.005 meV
double zero: measured order 1.998
double zero: step of arg t over +-1 ueV 0.00040 pi
gamma_2 times 0.99: zeros 0.2277, 0.2710 meV
gamma_2 times 1.01: zeros 0.2506 +- 0.0217 i meV
rough GaAs mass ratio 0.067, dielectric constant 12.9
dot area 14292 nm^2, radius 67.4 nm
stray field 1.0 mT, flux phase 0.0217 rad
zero in the field, two-path model: Re 0.02924 meV, Im -2.677 ueV
swing of arg t - theta over +-50 ueV: -0.9659 pi
swing of arg t' - theta over the same window: 0.9659 pi
temperature 50 mK, k_B T 4.309 ueV
thermal half-width of the jump: average 0.0899 ueV, formula 0.0891 ueV
third level, shift of E_z, sign +: -45.37 ueV
third level, shift of E_z, sign -: 46.99 ueV
charging energy of isolated disc: 2.600 meV
zero with level 2 raised by it: 1.4811 meV
size of step of arg t there: 1.00000 pi
all assertions hold
```
